\appendix
\section{Hydrodynamic modes and the Rayleigh--Brillouin spectrum}

The spectrum of long-wavelength density fluctuations in a fluid follows from two ingredients. The linearised equations of motion fix how a fluctuation evolves, and thermodynamic fluctuation theory fixes its mean square size.

\subsection{Premises and conventions}

The system is a classical one-component fluid of $N$ molecules of mass $m$ in a periodic box of volume $V$. In equilibrium it is uniform, isotropic and at rest. Its local state is given by the mass density $\rho$, the velocity $\mathbf u$ and the temperature $T$. The pressure is $p$, and $e$ and $s$ are the internal energy and the entropy per unit mass. The specific heats $c_v$ and $c_p$ are also taken per unit mass. We adopt four premises.

\begin{itemize}
\item[(P1)] Mass, momentum and energy are conserved, and the local values of $p$, $e$ and $s$ are the equilibrium functions of the local $\rho$ and $T$. The equilibrium state is stable, with $c_v>0$ and $(\partial p/\partial\rho)_T>0$.
\item[(P2)] The viscous stress is Newtonian, with shear viscosity $\eta>0$ and bulk viscosity $\zeta\ge0$. The heat flux is $-\lambda\nabla T$, with thermal conductivity $\lambda>0$. The three coefficients are independent of wave number and frequency.
\item[(P3)] Fluctuations are small, so that the equations of motion are taken to first order in them. Their equal-time distribution is given by Einstein's formula, with a minimum work that is quadratic in the fluctuations and contains no gradient terms.
\item[(P4)] Onsager's regression hypothesis holds: the mean evolution of a spontaneous fluctuation from a given initial value obeys the linearised macroscopic equations.
\end{itemize}

A fifth premise, that of long wavelength, is stated in Eq.~\eqref{eq:eps}, once its parameter has been identified.

The deviation $\delta X$ of a field from its equilibrium value has the Fourier components
\begin{equation}
X_{\mathbf k}(t)=\int_V d^3r\,e^{-i\mathbf k\cdot\mathbf r}\,\delta X(\mathbf r,t),\qquad \mathbf k\neq0 .
\end{equation}
With angular brackets for the equilibrium average, the intermediate scattering function and the dynamic structure factor are
\begin{align}
F(k,t)&=\frac{\langle\rho_{\mathbf k}(t)\,\rho_{\mathbf k}^*(0)\rangle}{Nm^2},\label{eq:Fdef}\\
S(k,\omega)&=\frac1{2\pi}\int_{-\infty}^{\infty}dt\,e^{i\omega t}F(k,t).\label{eq:Sdef}
\end{align}
The static structure factor is $S(k)=F(k,0)=\int S(k,\omega)\,d\omega$. Frequencies are angular frequencies, and widths are half-widths at half maximum. A mode has the time dependence $e^{zt}$, so that it decays when $\operatorname{Re}z<0$.

\subsection{Linearised equations of motion}

Let $d/dt=\partial_t+\mathbf u\cdot\nabla$ be the derivative along the flow. By (P1) and (P2) the balances of mass, momentum and internal energy are
\begin{align}
\frac{d\rho}{dt}&=-\rho\,\nabla\cdot\mathbf u,\label{eq:mass}\\
\rho\frac{d\mathbf u}{dt}&=-\nabla p+\nabla\cdot\sigma,\\
\rho\frac{de}{dt}&=-p\,\nabla\cdot\mathbf u+\sigma:\nabla\mathbf u+\nabla\cdot(\lambda\nabla T),\label{eq:energy}
\end{align}
with the viscous stress
\begin{equation}
\sigma_{ij}=\eta\left(\partial_iu_j+\partial_ju_i-\tfrac23\delta_{ij}\nabla\cdot\mathbf u\right)+\zeta\,\delta_{ij}\nabla\cdot\mathbf u .
\end{equation}
Local equilibrium allows the Gibbs relation $T\,ds=de-p\,d\rho/\rho^2$ to be applied along the flow. Together with Eq.~\eqref{eq:mass} it removes the work of compression from Eq.~\eqref{eq:energy} and leaves
\begin{equation}
\rho T\frac{ds}{dt}=\sigma:\nabla\mathbf u+\nabla\cdot(\lambda\nabla T).
\end{equation}

From here on $\rho$, $T$ and all material coefficients denote equilibrium values. The velocity is of first order. The convective derivatives, the viscous heating $\sigma:\nabla\mathbf u$ and the terms due to variations of the transport coefficients are therefore of at least second order, and (P3) removes them. There remain
\begin{align}
\partial_t\delta\rho&=-\rho\,\nabla\cdot\mathbf u,\label{eq:lin1}\\
\rho\,\partial_t\mathbf u&=-\nabla\delta p+\eta\nabla^2\mathbf u+\left(\tfrac13\eta+\zeta\right)\nabla(\nabla\cdot\mathbf u),\label{eq:lin2}\\
\rho T\,\partial_t\delta s&=\lambda\nabla^2\delta T.\label{eq:lin3}
\end{align}

To close this set we express $\delta p$ and $\delta s$ through $\delta\rho$ and $\delta T$. Define the isothermal sound speed $c_T$, the adiabatic sound speed $c_s$ and the thermal expansion coefficient $\alpha$ by
\begin{equation}
c_T^2=\Big(\frac{\partial p}{\partial\rho}\Big)_T,\quad
c_s^2=\Big(\frac{\partial p}{\partial\rho}\Big)_s,\quad
\alpha=-\frac1\rho\Big(\frac{\partial\rho}{\partial T}\Big)_p .
\end{equation}
The cyclic rule for partial derivatives gives $(\partial p/\partial T)_\rho=\rho\alpha c_T^2$. The free energy per unit mass has the differential $-s\,dT+p\,d\rho/\rho^2$, whose Maxwell relation gives $(\partial s/\partial\rho)_T=-\alpha c_T^2/\rho$. Since $(\partial s/\partial T)_\rho=c_v/T$, we obtain
\begin{equation}
\delta p=c_T^2(\delta\rho+\rho\alpha\,\delta T),\qquad
\delta s=\frac{c_v}{T}\delta T-\frac{\alpha c_T^2}{\rho}\delta\rho .\label{eq:thermo}
\end{equation}
At constant pressure $\delta\rho=-\rho\alpha\,\delta T$, and the second relation then yields $c_p=T\,\delta s/\delta T$. At constant entropy $\delta T=T\alpha c_T^2\,\delta\rho/(\rho c_v)$, and the first then yields $c_s^2=\delta p/\delta\rho$. The results are
\begin{equation}
\gamma\equiv\frac{c_p}{c_v}=1+\frac{T\alpha^2c_T^2}{c_v}\ge1,\qquad c_s^2=\gamma c_T^2 .\label{eq:gamma}
\end{equation}

We introduce the thermal diffusivity and the longitudinal kinematic viscosity,
\begin{equation}
D_T=\frac{\lambda}{\rho c_p},\qquad D_L=\frac{\frac43\eta+\zeta}{\rho}.\label{eq:diff}
\end{equation}
Insert $\delta s$ from Eq.~\eqref{eq:thermo} into Eq.~\eqref{eq:lin3}, eliminate $\partial_t\delta\rho$ with Eq.~\eqref{eq:lin1}, and divide by $\rho c_v$. Because $\lambda/(\rho c_v)=\gamma D_T$, the temperature obeys
\begin{equation}
\partial_t\delta T=-\frac{T\alpha c_T^2}{c_v}\nabla\cdot\mathbf u+\gamma D_T\nabla^2\delta T .\label{eq:temp}
\end{equation}

\subsection{The hydrodynamic matrix}

In Fourier space $\nabla$ becomes $i\mathbf k$, and different wave vectors decouple. Split $\mathbf u_{\mathbf k}$ into its component $u_L$ along $\mathbf k$ and the transverse remainder $\mathbf u_\perp$. The two gradient terms in Eq.~\eqref{eq:lin2} are parallel to $\mathbf k$, so that
\begin{equation}
\partial_t\mathbf u_\perp=-\frac{\eta}{\rho}k^2\,\mathbf u_\perp .
\end{equation}
These are two shear modes with $z=-\eta k^2/\rho$. They do not enter $\nabla\cdot\mathbf u$ and hence do not couple to the density or the temperature. In the longitudinal component the two viscous terms add up to $-\rho D_Lk^2u_L$.

For the three longitudinal variables we choose the combinations
\begin{equation}
x_1=\frac{c_T}{\rho}\rho_{\mathbf k},\qquad x_2=u_L,\qquad x_3=\sqrt{\frac{c_v}{T}}\,T_{\mathbf k},\label{eq:x}
\end{equation}
which have the same dimension. Equations~\eqref{eq:lin1}, \eqref{eq:lin2} and \eqref{eq:temp}, with $\delta p$ from Eq.~\eqref{eq:thermo}, become $\partial_tx=Mx$, where
\begin{equation}
M=\begin{pmatrix}0&-ikc_T&0\\-ikc_T&-D_Lk^2&-ikc_\alpha\\0&-ikc_\alpha&-\gamma D_Tk^2\end{pmatrix}.\label{eq:M}
\end{equation}
The velocity $c_\alpha=\alpha c_T^2\sqrt{T/c_v}$ couples motion to temperature. By Eq.~\eqref{eq:gamma} it satisfies
\begin{equation}
c_\alpha^2=(\gamma-1)c_T^2,\qquad c_T^2+c_\alpha^2=c_s^2 .\label{eq:calpha}
\end{equation}

The modes are the roots of $P(z)=\det(z-M)$. Expansion along the first row gives
\begin{equation}
P(z)=z\,Q(z)+c_T^2k^2\,(z+\gamma D_Tk^2),\label{eq:PQ}
\end{equation}
in which the cofactor of the first diagonal element is
\begin{equation}
Q(z)=(z+D_Lk^2)(z+\gamma D_Tk^2)+c_\alpha^2k^2 .\label{eq:Q}
\end{equation}
Multiplying out and using Eq.~\eqref{eq:calpha}, we find
\begin{equation}
\begin{split}
P(z)={}&z^3+(D_L+\gamma D_T)k^2z^2\\
&+(c_s^2k^2+\gamma D_TD_Lk^4)\,z+c_s^2D_Tk^4 .
\end{split}\label{eq:P}
\end{equation}
All coefficients are positive. Since $\gamma\ge1$ and $D_L>0$, the product of the coefficients of $z^2$ and $z$ exceeds the constant term. By the Routh--Hurwitz criterion all three roots then have negative real parts, so every longitudinal disturbance decays.

\subsection{Heat mode and sound modes}

Measure rates in units of $c_sk$ by setting $z=c_sk\,y$, $a=D_Tk/c_s$ and $b=D_Lk/c_s$. The equation $P=0$ becomes
\begin{equation}
y^3+(b+\gamma a)\,y^2+(1+\gamma ab)\,y+a=0 .\label{eq:cubic}
\end{equation}
The fifth premise is that
\begin{equation}
\epsilon\equiv b+\gamma a=\frac{(D_L+\gamma D_T)\,k}{c_s}\ll1 .\label{eq:eps}
\end{equation}
Because $a\le\epsilon$ and $\gamma ab\le\epsilon^2/4$, this one condition makes all the $k$-dependent terms of Eq.~\eqref{eq:cubic} small, whatever the value of $\gamma$.

At $\epsilon=0$ the cubic is $y^3+y=0$, with roots $\bar y=0$ and $\bar y=\pm i$. These roots are simple, so by the implicit function theorem they continue analytically in $a$ and $b$. Writing $y=\bar y+\delta y$ and keeping terms of first order gives
\begin{equation}
(3\bar y^2+1)\,\delta y+(b+\gamma a)\,\bar y^2+a=0 .
\end{equation}
For $\bar y=0$ the shift is $\delta y=-a$. For $\bar y=\pm i$ the equation reads $-2\,\delta y-(b+\gamma a)+a=0$, so that $\delta y=-g$ with
\begin{equation}
g=\tfrac12\left[(\gamma-1)a+b\right].
\end{equation}

A symmetry fixes the order of the remainders. The left side of Eq.~\eqref{eq:cubic} changes sign when $y$, $a$ and $b$ all do. The root $y_0$ that starts from zero is therefore odd under $(a,b)\to(-a,-b)$, while the other two obey $y_-(a,b)=-y_+(-a,-b)$. The coefficients are real, so that also $y_-=y_+^*$. Hence $\operatorname{Re}y_\pm$ is odd and $\operatorname{Im}y_\pm$ is even, and
\begin{equation}
y_0=-a+O(\epsilon^3),\qquad y_\pm=\pm i\,[1+O(\epsilon^2)]-g+O(\epsilon^3).
\end{equation}
With the units restored, the longitudinal modes through order $k^2$ are
\begin{equation}
z_0=-D_Tk^2,\qquad z_\pm=\pm ic_sk-\Gamma k^2,\label{eq:modes}
\end{equation}
where the sound damping coefficient is
\begin{equation}
\Gamma=\frac12\left[(\gamma-1)D_T+\frac{\frac43\eta+\zeta}{\rho}\right].\label{eq:Gamma}
\end{equation}

The eigenvectors identify these modes. In the variables of Eq.~\eqref{eq:x}, Eq.~\eqref{eq:thermo} reads
\begin{equation}
p_{\mathbf k}=\rho\,(c_Tx_1+c_\alpha x_3),\qquad
s_{\mathbf k}=\sqrt{\frac{c_v}{T}}\Big(x_3-\frac{c_\alpha}{c_T}x_1\Big).\label{eq:ps}
\end{equation}
Eliminating $x_2$ between the first and third rows of $Mx=zx$ gives
\begin{equation}
(z+\gamma D_Tk^2)\,x_3=\frac{c_\alpha}{c_T}\,z\,x_1 .
\end{equation}
For $z=z_0$ and $\gamma>1$ this reduces to $c_\alpha x_3=-c_Tx_1$, that is, to $p_{\mathbf k}=0$ at leading order. The mode $z_0$ is thus the diffusion of heat at constant pressure, which accounts for the appearance of $c_p$ in its rate. For $z=z_\pm$ the term $\gamma D_Tk^2$ is at most of relative order $\epsilon$, and $s_{\mathbf k}=0$ at leading order. The modes $z_\pm$ are thus adiabatic sound waves travelling in opposite directions. They carry a temperature oscillation when $c_\alpha\neq0$, and its conduction supplies the term $(\gamma-1)D_T$ in $\Gamma$.

\subsection{Equal-time fluctuations}

By (P3) a fluctuation has a probability proportional to $\exp(-W/k_BT)$, where $k_B$ is Boltzmann's constant and $W$ is the minimum work needed to create it. To second order,
\begin{equation}
W=\frac\rho2\int_Vd^3r\left[u^2+\delta T\,\delta s+\frac{\delta p\,\delta\rho}{\rho^2}\right].
\end{equation}
When Eq.~\eqref{eq:thermo} is inserted, the two terms in $\delta\rho\,\delta T$ cancel:
\begin{equation}
W=\frac\rho2\int_Vd^3r\left[u^2+\frac{c_v}{T}\,\delta T^2+\frac{c_T^2}{\rho^2}\,\delta\rho^2\right].\label{eq:W}
\end{equation}
By Parseval's theorem each wave vector contributes $\frac12(\rho/V)\left(|x_1|^2+|x_2|^2+|x_3|^2+|\mathbf u_\perp|^2\right)$ to $W$. The fields are real, so the amplitudes at $-\mathbf k$ are fixed by those at $\mathbf k$, and the pair together contributes $\rho|x_i|^2/V$ for each variable. The $x_i$ are therefore independent complex Gaussian variables with
\begin{equation}
\langle x_i\,x_j^*\rangle=\frac{Vk_BT}{\rho}\,\delta_{ij}.\label{eq:equal}
\end{equation}
With $\rho_{\mathbf k}=\rho x_1/c_T$ and $\rho V=mN$, Eq.~\eqref{eq:Fdef} at $t=0$ gives
\begin{equation}
S(k)=\frac{k_BT}{m\,c_T^2}.\label{eq:Sk}
\end{equation}

\subsection{The density correlation function}

By (P4) the mean of $x(t)$ for a given $x(0)$ is $e^{Mt}x(0)$ when $t\ge0$. Multiply its first component by $x_1^*(0)$ and average over the initial values. Equation~\eqref{eq:equal} removes the contributions of $x_2(0)$ and $x_3(0)$, leaving
\begin{equation}
F(k,t)=S(k)\,\big(e^{Mt}\big)_{11},\qquad t\ge0 .\label{eq:Fexp}
\end{equation}
The Laplace transform of $e^{Mt}$ is $(z-M)^{-1}$, and Cramer's rule gives its first diagonal element:
\begin{equation}
\tilde F(k,z)=\int_0^\infty dt\,e^{-zt}F(k,t)=S(k)\,\frac{Q(z)}{P(z)} .\label{eq:Laplace}
\end{equation}
Both polynomials have real coefficients, so $F$ is real. Stationarity gives $F(k,-t)=F(k,t)^*$, so $F$ is also even in time. The integral in Eq.~\eqref{eq:Laplace} converges on the imaginary axis because all modes decay, and Eq.~\eqref{eq:Sdef} becomes
\begin{equation}
S(k,\omega)=\frac1\pi\operatorname{Re}\tilde F(k,-i\omega).\label{eq:Re}
\end{equation}

To take the real part, write $Q/P=QP^*/|P|^2$ and use Eq.~\eqref{eq:PQ} for $P^*$. For imaginary $z$ the term $z^*|Q|^2$ is imaginary and drops out. The remaining term, evaluated with Eq.~\eqref{eq:Q}, gives
\begin{equation}
\frac{S(k,\omega)}{S(k)}=\frac{c_T^2k^4}{\pi}\,
\frac{D_L(\omega^2+\gamma^2D_T^2k^4)+(\gamma-1)c_s^2D_Tk^2}{|P(-i\omega)|^2}.\label{eq:full}
\end{equation}
This form rests on (P1)--(P4), with no expansion in $\epsilon$. It is positive and even in $\omega$, and it falls off as $\omega^{-4}$. Its second moment is therefore finite and equal to $-\partial_t^2F$ at $t=0$. Since $(M^2)_{11}=-c_T^2k^2$, Eqs.~\eqref{eq:Sk} and \eqref{eq:Fexp} yield the sum rule
\begin{equation}
\int_{-\infty}^\infty\omega^2S(k,\omega)\,d\omega=\frac{k_BT}{m}\,k^2 .\label{eq:fsum}
\end{equation}

\subsection{The three lines}

For small $\epsilon$ the roots are distinct, and $Q/P$ has the partial fraction expansion
\begin{equation}
\frac{Q(z)}{P(z)}=\sum_{j=0,\pm}\frac{A_j}{z-z_j},\qquad A_j=\frac{Q(z_j)}{P'(z_j)} .\label{eq:partial}
\end{equation}
At the heat pole, $Q=c_\alpha^2k^2$ and $P'=c_s^2k^2$, apart from terms of order $\epsilon^2c_s^2k^2$. Hence
\begin{equation}
A_0=\frac{\gamma-1}{\gamma}+O(\epsilon^2).
\end{equation}
At a sound pole we use $P=0$ in Eq.~\eqref{eq:PQ} to write $Q=-c_T^2k^2(1+\gamma D_Tk^2/z)$, and we write $P'$ as the product of the distances to the other two roots. In the scaled variables,
\begin{equation}
A_+=-\frac1\gamma\,\frac{1+\gamma a/y_+}{(y_+-y_0)(y_+-y_-)} .
\end{equation}
To first order the numerator is $1-i\gamma a$, and the denominator is $2i(i-g+a)=-2[1+i(g-a)]$. Their quotient is $-\frac12\{1-i[g+(\gamma-1)a]\}$. As $A_-=A_+^*$, it follows that
\begin{equation}
A_\pm=\frac{1\mp i\beta+O(\epsilon^2)}{2\gamma},\qquad
\beta=\frac{[\Gamma+(\gamma-1)D_T]\,k}{c_s}.\label{eq:beta}
\end{equation}

We now keep the poles of Eq.~\eqref{eq:modes} and the residues through first order in $\epsilon$. Each term of Eq.~\eqref{eq:partial} is the transform of $A_je^{z_jt}$, so that
\begin{equation}
\begin{split}
\frac{F(k,t)}{S(k)}={}&\frac{\gamma-1}{\gamma}\,e^{-D_Tk^2|t|}\\
&+\frac1\gamma\,e^{-\Gamma k^2|t|}\left[\cos(c_skt)+\beta\sin(c_sk|t|)\right].
\end{split}\label{eq:Ft}
\end{equation}
For the spectrum we insert Eq.~\eqref{eq:partial} into Eq.~\eqref{eq:Re} and use
\begin{equation}
\operatorname{Re}\frac{1\mp i\beta}{\Gamma k^2-i(\omega\pm c_sk)}
=\frac{\Gamma k^2\pm\beta(\omega\pm c_sk)}{(\omega\pm c_sk)^2+(\Gamma k^2)^2}.
\end{equation}
The result is the Rayleigh--Brillouin spectrum,
\begin{equation}
\begin{split}
\frac{S(k,\omega)}{S(k)}={}&\frac{\gamma-1}{\gamma}\,\frac1\pi\,\frac{D_Tk^2}{\omega^2+(D_Tk^2)^2}\\
&+\frac1{2\gamma}\,\frac1\pi\,\frac{\Gamma k^2+\beta(\omega+c_sk)}{(\omega+c_sk)^2+(\Gamma k^2)^2}\\
&+\frac1{2\gamma}\,\frac1\pi\,\frac{\Gamma k^2-\beta(\omega-c_sk)}{(\omega-c_sk)^2+(\Gamma k^2)^2}.
\end{split}\label{eq:RB}
\end{equation}
It holds under (P1)--(P4) and Eq.~\eqref{eq:eps}. The central Rayleigh line is a Lorentzian of width $D_Tk^2$ and weight $(\gamma-1)/\gamma$. The two Brillouin lines at $\omega=\pm c_sk$ are Lorentzians of width $\Gamma k^2$ and weight $1/(2\gamma)$ each, supplemented by the asymmetric terms in $\beta$. The lines are well separated, since both widths are at most $\epsilon c_sk$.

Each asymmetric term is odd about the centre of its line. It raises the flank that faces $\omega=0$, lowers the other flank, and contributes no weight. Its largest magnitude, reached at a distance $\Gamma k^2$ from the centre, is the fraction $\frac12\beta$ of the peak height of the Lorentzian, and $\beta\le3\epsilon/2$. These terms also control the far wings. At large $|\omega|$ the right side of Eq.~\eqref{eq:RB} has the leading term
\begin{equation}
\frac{(\gamma-1)D_Tk^2+\Gamma k^2-\beta c_sk}{\pi\gamma\,\omega^2},
\end{equation}
which vanishes by Eq.~\eqref{eq:beta}. The asymmetric terms thus cancel the $\omega^{-2}$ tails of the three Lorentzians and keep the second moment finite, as Eq.~\eqref{eq:fsum} requires.

The three weights add up to one. If $I_R$ is the integrated intensity of the Rayleigh line and $I_B$ that of one Brillouin line, then
\begin{equation}
\frac{I_R}{2I_B}=\gamma-1,\qquad 2I_B=\frac{S(k)}{\gamma}=\frac{k_BT}{m\,c_s^2}.\label{eq:LP}
\end{equation}
The first relation is the Landau--Placzek ratio. It also follows from the static fluctuations. By Eq.~\eqref{eq:ps}, the combinations $x_p=(c_Tx_1+c_\alpha x_3)/c_s$ and $x_s=(c_Tx_3-c_\alpha x_1)/c_s$ are proportional to the pressure and entropy fluctuations. They arise from $x_1$ and $x_3$ by a rotation, so they are uncorrelated and have equal variances. Since $x_1=(c_Tx_p-c_\alpha x_s)/c_s$, pressure fluctuations carry the fraction $c_T^2/c_s^2=1/\gamma$ of the density variance, and entropy fluctuations carry the rest.

\subsection{Illustration: a model of carbon dioxide near its critical point}

We represent carbon dioxide by a van der Waals fluid with molecular mass $m=44$ amu. All its other parameters are assumed round values, and the numbers and powers of temperature found below are those of this model. With $R_m=k_B/m$, the equation of state is
\begin{equation}
p=\frac{\rho R_mT}{1-\rho/(3\rho_c)}-\frac{9R_mT_c}{8\rho_c}\,\rho^2 ,\label{eq:vdw}
\end{equation}
whose first and second density derivatives vanish at the critical point $(\rho_c,T_c)$. We assume $T_c=300$ K and $\rho_c=450$ kg\,m$^{-3}$. The pressure is linear in $T$, so $c_v$ is independent of density, and we assume the constant value $c_v=3.5\,R_m$. The transport coefficients are assumed constant as well, with $\lambda=0.05$ W\,m$^{-1}$\,K$^{-1}$, $\eta=0.03$ mPa\,s and $\zeta=0.03$ mPa\,s. The wave number is $k=10$ $\mu$m$^{-1}$.

Let the critical point be approached from above along the isochore $\rho=\rho_c$, with $\tau=(T-T_c)/T_c>0$. Differentiating Eq.~\eqref{eq:vdw} there gives $c_T^2=\frac94R_mT_c\tau$ and $\alpha c_T^2=\frac32R_m$. Equations~\eqref{eq:gamma} and \eqref{eq:Sk} then yield
\begin{align}
\gamma-1&=\frac{R_m}{c_v}\,\frac{1+\tau}{\tau},\qquad S(k)=\frac{4(1+\tau)}{9\tau},\\
c_s^2&=\frac94R_mT_c\left[\tau+\frac{R_m}{c_v}(1+\tau)\right].
\end{align}
As $\tau\to0$ the sound speed tends to the finite value $\frac32R_m\sqrt{T_c/c_v}=191$ m\,s$^{-1}$. The product $\gamma D_T=\lambda/(\rho_cc_v)$ is independent of $\tau$, so $\epsilon$ stays finite although $\gamma$ diverges. From Eqs.~\eqref{eq:diff}, \eqref{eq:Gamma} and \eqref{eq:LP},
\begin{equation}
\frac{D_T}{\tau}\to\frac{\lambda}{\rho_cR_m},\quad
\Gamma\to\frac12\Big(\frac{\lambda}{\rho_cc_v}+D_L\Big),\quad
2I_B\to\frac{4c_v}{9R_m}.
\end{equation}
The Brillouin lines thus approach a fixed position, width and intensity. The Rayleigh line narrows in proportion to $\tau$, and its intensity grows as $1/\tau$.

Premise (P3) restricts how small $\tau$ may be at a given $k$. A square-gradient term $9R_mT_c\ell^2|\nabla\delta\rho|^2/(4\rho_c^2)$ with a length $\ell$, added inside the bracket of Eq.~\eqref{eq:W}, would multiply the coefficient of $|x_1|^2$ by $1+k^2\ell^2/\tau$ and divide $S(k)$ by the same factor. Omitting it therefore requires $\tau\gg k^2\ell^2$. For an assumed $\ell=0.3$ nm, the ratio $k^2\ell^2/\tau$ is $0.90$ percent at the smallest $\tau$ of the following table.

\begin{center}
\begin{tabular}{lccc}
\hline
$\tau$ & $0.1$ & $0.01$ & $0.001$\\
\hline
$T-T_c$ (K) & $30.0$ & $3.0$ & $0.3$\\
$S(k)$ & $4.89$ & $44.9$ & $445$\\
$I_R/(2I_B)=\gamma-1$ & $3.14$ & $28.9$ & $286$\\
$2I_B$ & $1.18$ & $1.50$ & $1.55$\\
$c_sk$ (ns$^{-1}$) & $2.30$ & $1.95$ & $1.91$\\
$D_Tk^2$ ($\mu$s$^{-1}$) & $4.06$ & $0.563$ & $0.0585$\\
$\Gamma k^2$ ($\mu$s$^{-1}$) & $14.2$ & $15.9$ & $16.1$\\
$\epsilon$ & $0.0141$ & $0.0166$ & $0.0169$\\
$\beta$ & $0.0117$ & $0.0165$ & $0.0172$\\
\hline
\end{tabular}
\end{center}

The condition $\epsilon\ll1$ is met in all three columns. In the last, where $\epsilon$ is largest, we also solve Eq.~\eqref{eq:cubic} numerically and take the residues from Eq.~\eqref{eq:partial}. The real root differs from $-D_Tk^2$ by $0.0071$ percent, and the ratio $A_0/(A_++A_-)$ differs from $\gamma-1$ by $0.022$ percent. These relative differences, and those of the sound frequency and the sound damping, are all smaller than $\epsilon^2$, which is $0.029$ percent.

Between the first and the last column the Rayleigh line narrows by a factor of $69.3$, and its integrated intensity grows by a factor of $120$. Over the same interval the Brillouin shift falls by $17$ percent and the Brillouin width rises by $14$ percent. The share of the two Brillouin lines in the total intensity of the model fluid drops from $24.1$ percent to $0.348$ percent.